# When a Patchy Metal Gate Departs from Its Average Work Function

Suppose half of a gate has a work function of 4.4 eV and half 4.6 eV, in stripes 40 nm wide running from source to drain. Using the average, 4.5 eV, one predicts a threshold of 0.301 V for the transistor treated below. In the same model with the stripes kept, the device threshold lies 52 mV lower. Well below threshold, where mobile charge is negligible, the averaged gate therefore underestimates the current by a factor of about six. Turn the stripes across the current and the error has the opposite sign.

The belief behind the prediction is that a gate acts through its area-averaged work function. It is tempting because part of it is true. A metal has one Fermi level, the channel lies some distance from the gate, and electrostatics smooths whatever lies between. Below threshold the average does fix the mean potential in the channel. What it leaves out is how much of the pattern survives the smoothing, and the fact that current depends exponentially on what survives.

## What the channel receives

Take laterally uniform insulating layers and an undoped silicon film above an equipotential ground plane. There is no fixed charge or interface dipole, mobile charge is negligible, and source and drain are far away. The algebra is in atomic units, $\varepsilon$ is the relative permittivity, and depth $z$ runs from the gate at $0$ to the ground plane at $D$.

Let $\psi=0$ when the film's intrinsic level coincides with the source Fermi level, and let that intrinsic level lie $\Phi_i$ below the local vacuum level. The gate Fermi level is at energy $-V_G$, so the vacuum level beside a patch is at $\Phi(\mathbf r)-V_G$. Subtracting $\Phi_i$ and changing sign, to pass from electron energy to potential, gives

$$\psi(\mathbf r,0)=V_G-[\Phi(\mathbf r)-\Phi_i].$$

A common Fermi level thus does not imply a uniform potential outside the metal.

Without charge, $\nabla\cdot(\varepsilon\nabla\psi)=0$. A lateral component $u(z)e^{i\mathbf k\cdot\mathbf r}$ obeys

$$(\varepsilon u')'=k^2\varepsilon u,\qquad u(0)=1,\quad u(D)=0,$$

where the last condition holds because the ground plane is uniform. Its value at the channel plane $z_c$, here mid-film, is the transfer $T(k)$.

To compute $T$, put $p=-\varepsilon u'$, which is continuous at interfaces, and start at the ground plane with $u=0$, $p=1$. Crossing a layer of thickness $t$ towards the gate gives

$$u_{\rm up}=u\cosh kt+\frac{p}{\varepsilon k}\sinh kt,$$

$$p_{\rm up}=p\cosh kt+\varepsilon k\,u\sinh kt.$$

The ratio of $u$ at the channel to $u$ at the gate is $T(k)$.

For $k=0$, $\varepsilon u'$ is constant. Define

$$a(z)=\int_0^z\frac{dz'}{\varepsilon},\qquad S=a(D),\qquad b(z)=S-a(z).$$

Then $u=b/S$, so $T(0)=b_c/S\equiv1/m$, where the subscript $c$ means "at $z_c$". With ground-plane potential $\varphi_B$, a uniform gate gives

$$\psi_c=\frac{V_G-\Phi+\Phi_i}{m}+\left(1-\frac1m\right)\varphi_B.$$

Define threshold by $\psi_c=\psi_{\rm th}$, which fixes the electron density. Multiplying by $m$ and solving for the gate voltage,

$$V_T[\Phi]=\Phi-\Phi_i+m\psi_{\rm th}-(m-1)\varphi_B.$$

Now write $\Phi=\bar\Phi+\sum_{\mathbf k\ne0}\Phi_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$. Each component enters the gate potential with a minus sign and reaches the channel multiplied by $T(k)$. Setting the local potential equal to $\psi_{\rm th}$ and solving again for $V_G$ turns that sign positive:

$$V_T(\mathbf r)=V_T[\bar\Phi]+\sum_{\mathbf k\ne0}H(k)\Phi_{\mathbf k}e^{i\mathbf k\cdot\mathbf r},\qquad H=mT.$$

The oscillating terms have zero area mean, so the mean local threshold is indeed $V_T[\bar\Phi]$. This is the sound part of the belief.

In real space the sum is a convolution of $\Phi-\bar\Phi$ with a kernel $K$ whose transform is $H$. Apart from the factor $m$, $K$ is the channel potential produced by a positive point-like potential on an otherwise grounded gate. The maximum principle forbids a negative minimum inside the stack, so $K\ge0$. Since $H(0)=1$, its area is one. A local threshold is therefore a weighted average of nearby work functions, and the question is how near.

## The electrostatic distance

Expand $u=u_0+k^2u_1+\dots$ with $u_0=b/S$. The correction obeys $(\varepsilon u_1')'=\varepsilon u_0$ and vanishes at both ends. The Green function satisfying $-(\varepsilon G')'=\delta(z-z_c)$ is

$$G=\frac{a(z)b_c}{S}\ (z<z_c),\qquad G=\frac{a_cb(z)}{S}\ (z>z_c).$$

Across $z_c$, $\varepsilon G'$ changes from $b_c/S$ to $-a_c/S$, a jump of $-1$ as required. Hence $u_1(z_c)=-\int G\varepsilon u_0\,dz$. Multiplying by $m=S/b_c$ gives

$$H=1-\lambda^2k^2+\dots,$$

$$\lambda^2=\frac1S\left[\int_0^{z_c}\varepsilon ab\,dz+\frac{a_c}{b_c}\int_{z_c}^{D}\varepsilon b^2\,dz\right].$$

The transform of a unit-area kernel begins $1-k^2\langle x^2\rangle/2$, so the kernel's root-mean-square width along one direction is $\sqrt2\,\lambda$. The integrals run through the whole stack: the gate insulator alone does not set this distance.

For numbers, take 2 nm of HfO$_2$, 0.8 nm of SiO$_2$, 7 nm of silicon and 25 nm of buried SiO$_2$, with permittivities 20, 3.9, 11.7 and 3.9. Then $m=1.090$ and $\lambda=7.6$ nm (76 angstrom), well above the 2.8 nm physical thickness of the gate insulator. Replacing that insulator by 1.19 nm of SiO$_2$, which has the same capacitance, changes $\lambda$ only to 7.5 nm.

At 300 K, with $\Phi_i=4.61$ eV, $\psi_{\rm th}=0.4167$ V and $\varphi_B=0.4762$ V, the average work function gives

$$V_T=4.5-4.61+1.0901(0.4167)-0.0901(0.4762)=0.301\ \text{V}.$$

Uniform gates of 4.4 and 4.6 eV give 0.201 and 0.401 V.

## One grain, several sizes

Place a disc of radius $R_0$ and work function 4.4 eV in a wide 4.6 eV gate. The transform of a unit disc is $2\pi R_0J_1(kR_0)/k$. Multiplying by $H$ and inverting, with the angular integral giving $2\pi J_0(kr)$, yields the fraction of the offset retained at distance $r$ from the centre:

$$F(r)=R_0\int_0^\infty J_1(kR_0)J_0(kr)H(k)\,dk.$$

The local threshold is $V_T[4.6\ \text{eV}]-F(r)\Delta\Phi$, with $\Delta\Phi=0.2$ eV. At the centre:

| Diameter (nm) | $F(0)$ | $V_T$ (V) |
|---:|---:|---:|
| 5 | 0.078 | 0.386 |
| 10 | 0.245 | 0.352 |
| 20 | 0.549 | 0.292 |
| 40 | 0.846 | 0.232 |
| 80 | 0.980 | 0.205 |

For 20 nm the arithmetic is $0.4013-0.549(0.2)=0.2915$ V. A direct finite-volume solution of the layered Poisson problem for the 10, 20 and 40 nm discs reproduced the profiles $F(r)$ to within 0.0005 of the full offset.

The two limits follow from the kernel. A very small disc samples $K$ at one point, so $F(0)\approx\pi R_0^2K(0)$ and the offset vanishes with the disc's area. A very large disc contains almost all of $K$, so $F(0)\to1$.

A simpler estimate replaces $H$ by $1/(1+\lambda^2k^2)$, which has the correct curvature at small $k$. The retained fraction then obeys $f-\lambda^2\nabla^2f=1$ inside the disc and $0$ outside. The regular solutions are $f=1-AI_0(r/\lambda)$ and $f=BK_0(r/\lambda)$. With $x=R_0/\lambda$, continuity of value and slope requires

$$1-AI_0(x)=BK_0(x),\qquad AI_1(x)=BK_1(x).$$

Eliminating $B$ and using $I_0K_1+I_1K_0=1/x$ gives $A=xK_1(x)$, hence

$$F(0)\approx1-\frac{R_0}{\lambda}K_1\!\left(\frac{R_0}{\lambda}\right).$$

For the 20 nm disc this gives 0.520 against 0.549 from the full transfer.

Half the offset survives at the centre when the diameter is 18.1 nm, or $2.4\lambda$. For a 40 nm disc, hold the gate at 0.301 V, midway between the two uniform thresholds. A region of radius 18.1 nm, slightly less than the disc's own radius of 20 nm, is then above its local threshold, while the distant channel is still below. (The two values of 18.1 nm are different quantities.)

A smaller offset can still matter. At fixed $V_G$ the channel potential at the disc centre is higher by $F\Delta\Phi/m$, so the electron density there exceeds the distant density by $\exp(F\Delta\Phi/mk_BT)$. The exponent reaches one at a diameter of 7.0 nm. For 20 nm it is $0.110/0.0282=3.9$, a density ratio of 49 before mobile charge is included.

## From local thresholds to device current

At small drain bias, with uniform mobility and drift-diffusion transport, the sheet conductance relative to that of the averaged gate is

$$g=\exp\left(-\frac{\delta V_T}{mk_BT}\right),\qquad \delta V_T=V_T(\mathbf r)-V_T[\bar\Phi].$$

Raising $V_G$ by $v$ multiplies every local conductance by $e^{v/mk_BT}$. A relative device conductance $G$ therefore means a threshold shift $\Delta V=-mk_BT\ln G$.

Stripes along the current conduct in parallel, so $G=\langle g\rangle$. Since the exponential is convex and $\langle\delta V_T\rangle=0$, $G\ge1$ and the threshold falls. Stripes across the current add resistances, so $G=1/\langle1/g\rangle\le1$ and it rises. For equal stripes, translation by one stripe width reverses $\delta V_T$, which makes the two shifts equal and opposite. They are 0.05 mV for 5 nm stripes, 23 mV for 20 nm and 52 mV for 40 nm.

For weak modulation, expanding the exponential gives $\Delta V\approx\mp\langle\delta V_T^2\rangle/(2mk_BT)$. For very wide stripes with $\Delta\Phi\gg mk_BT$, the low-threshold half carries nearly all the parallel current, so $G\approx\tfrac12e^{\Delta\Phi/2mk_BT}$ and $\Delta V\approx-\Delta\Phi/2+mk_BT\ln2=-80$ mV. The 40 nm stripes are still short of that limit.

The opposite belief, that large patches must spoil the average, also fails. Consider a checkerboard of equal squares, extended over many squares. With field $\mathbf E$ and current $\mathbf j=g\mathbf E$, rotate both by $90^\circ$ and exchange their roles: $\mathbf E'=\mathcal R\mathbf j$, $\mathbf j'=\mathcal R\mathbf E$. In two dimensions this rotation exchanges zero divergence and zero curl, so the new fields solve the conduction problem for a sheet of conductance $1/g$. Fourfold symmetry makes the effective conductance a single number, and $\langle\mathbf j\rangle=G\langle\mathbf E\rangle$ implies $\langle\mathbf j'\rangle=G^{-1}\langle\mathbf E'\rangle$. The inverted sheet has conductance $1/G$. But inversion merely shifts the checkerboard by one square, so $G=1/G=1$.

For 40 nm squares, the square centres keep 79% of their offset and have thresholds near 0.22 and 0.38 V. The device threshold is nevertheless that of the average work function, and a resistor-network calculation gave $G=1.00000$. This needs many squares between source and drain: with ideal contacts on square edges the threshold falls by about 23 mV for a channel one square long, 9 mV for two squares and 3 mV for five. An average device threshold is nevertheless no evidence of a uniform channel.

## How far the numbers carry

The parameters are rough typical values for a fully depleted silicon-on-insulator transistor with a TiN gate. The equal-area patterns are idealizations, not measured grain maps. The 100 nm channel used for the transit estimate below is long for this technology, and shorter gates break the distant-junction assumption most directly. The leading junction disturbance decays laterally over 9.7 nm. Its decay factor at mid-channel is $e^{-50/9.7}\approx0.006$ for a 100 nm channel but about 0.2 for 30 nm, where source and drain must be included.

Mobile charge raises the centre threshold of the 20 nm disc by 3 mV. Its effect grows once the patch is on: with the gate at 0.401 V it lowers the centre potential by 41 mV, cutting the density there from 49 to about 10 times the threshold density. The same screening reduces the factor of six quoted for the 40 nm stripes as the gate approaches 0.301 V, because the low-work-function stripes are then already on; at 0.301 V the factor is below three. At the current that defines threshold for the averaged gate, the mid-film shifts become about $-46$ mV along and $+57$ mV across the current, no longer equal and opposite. Carrier depth matters too. At the front silicon surface the disc retains 0.751 of its offset instead of 0.549, which would lower its centre threshold by about 40 mV. Mid-film is a natural reference for a uniform gate, which at threshold leaves only 5 mV across the film. Beneath the low-work-function disc, however, the potential rises towards the front surface, so carriers shift that way and the mid-film value understates the disc's effect, though by much less than the front-surface figure: judged by the sheet density, the extra lowering is about 9 mV for classical carriers and about 4 mV for confined ones. For the same reason, the equal and opposite stripe shifts and the exact checkerboard average belong to the model with a single channel plane; well below threshold, carriers spread through the depth of the film change the 20 and 40 nm stripe shifts and the checkerboard threshold by a few millivolts at most. For 5 nm stripes the shift stays below 1 mV, but the mid-film value of 0.05 mV is not reliable in size: classical carriers spread through the film give a fall of 0.3 to 0.4 mV along the current and a rise of 0.1 to 0.2 mV across it.

Other corrections are smaller or affect the current more than the threshold map. The leading lateral quantum correction raises the disc's centre threshold by 2.5 mV for a lateral mass of 0.19 electron masses. Confinement across the 7 nm film, also neglected, raises the threshold of every uniform gate by roughly 24 mV for hard walls, and by nearer 20 mV when the wave functions penetrate the oxides, so the absolute thresholds are less certain than the differences between them. At 358 K, with the retained fraction held fixed, the density ratio of 49 falls to 26. The estimated mean free path, 8.4 nm, is comparable with the narrower stripes, so their drift-diffusion shifts are indicative only. At a gate voltage of 0.9 V the peak SiO$_2$ field is about 4 MV/cm for classical electrons (confinement lowers it to about 3 MV/cm), below a rough breakdown scale of 10 MV/cm, and the tunnelling loss per transit, estimated with zero-field barriers, is about $10^{-7}$. The field at 0.9 V lowers the barriers and confines electrons near the front surface; together these raise the estimate to roughly $10^{-5}$, within a factor of a few, which is still negligible. The numerical output below lists the remaining inputs and the corresponding stripe estimates, $1-1/\cosh(L/2\lambda)$ for width $L$, which follow from the same one-length equation with $f=0$ at the stripe edges.

## Values computed for the example and the checks

```
HfO2, SiO2, Si, buried oxide: 2 x film half = [ 2.   0.8  3.5  3.5 25. ] nm
relative permittivities: [20.   3.9 11.7 11.7  3.9]
TiN work functions: 4.4, 4.6 eV
intrinsic level below vacuum: 4.61 eV
temperature: 300 K; kT: 0.02585 eV
intrinsic density: 1.0e+10 cm^-3
threshold density: 1.0e+17 cm^-3
ground-plane doping: 1.0e+18 cm^-3
psi_th, ground potential: 0.4167, 0.4762 V
body factor m: 1.0901; m*kT: 0.0282 eV
electrostatic distance: 7.627 nm = 76.3 angstrom
equivalent oxide thickness: 1.190 nm
distance with SiO2 of same equivalent: 7.501 nm
uniform V_T at 4.4 eV: 0.2013 V
uniform V_T at 4.5 eV: 0.3013 V
uniform V_T at 4.6 eV: 0.4013 V
disc 5 nm: kept 0.078, estimate 0.095, centre V_T 0.3857 V
disc 10 nm: kept 0.245, estimate 0.244, centre V_T 0.3523 V
disc 20 nm: kept 0.549, estimate 0.520, centre V_T 0.2915 V
disc 40 nm: kept 0.846, estimate 0.833, centre V_T 0.2322 V
disc 80 nm: kept 0.980, estimate 0.984, centre V_T 0.2053 V
largest disc-profile test error: 0.00041
half-retention diameter: 18.07 nm
diameter with V_T offset m*kT: 7.01 nm
40 nm disc, midpoint region radius: 18.12 nm
stripe 5 nm: kept 0.024, estimate 0.051
  device shift along, across: -0.05, 0.05 mV
stripe 20 nm: kept 0.536, estimate 0.498
  device shift along, across: -22.59, 22.59 mV
stripe 40 nm: kept 0.863, estimate 0.856
  device shift along, across: -51.75, 51.75 mV
40 nm checkerboard, centre fraction kept: 0.787
checkerboard relative conductance: 1.00000
checkerboard device shift: 0.000 mV
neglected effects, 20 nm disc where a patch is meant:
mobile charge, centre V_T shift: 3.12 mV
screening at 4.6 eV threshold: 40.7 mV
kept: mid-plane 0.549, film state 0.557, front 0.751
potential drop across film at threshold: -5.31 mV
lateral masses: 0.19, 0.916 m_e
quantum V_T shifts: 2.54, 0.53 mV
threshold density / band density: 0.00355
linear density ratio, 300 K: 49.3
linear density ratio, 358 K: 26.2
peak SiO2 field at 0.9 V: 4.18 MV/cm
source/drain decay length: 9.68 nm
mobility: 200 cm2/Vs; mean free path: 8.4 nm
HfO2, SiO2 barriers: [1.5 3.1] eV; masses: [0.17 0.4 ] m_e
channel length for transit: 100 nm
gate-tunnelling loss per transit: 1.4e-07
```
